\section*{Fine-structure splitting of quantum-dot excitons: anisotropic exchange, symmetry and trions}

\section{Result and scope}

The two bright states of a neutral heavy-hole exciton carry angular momentum $M=\pm1$ along the growth axis $z$. Electron-hole exchange can couple them if the dot distinguishes two in-plane directions. The eigenstates are then linearly polarised. If they do not mix with optically dark states, as in $C_{2v}$, they are separated by
\begin{equation}
\delta=2|H_{+-}|,\qquad H_{+-}=\langle +1|H|-1\rangle .
\label{eq:delta}
\end{equation}
The point group $C_{2v}$ allows $\delta\neq0$ without enforcing it; $C_{3v}$ and $D_{2d}$ force $\delta=0$. A trion has no such splitting at zero magnetic field, because each of its levels is a Kramers doublet. For a Gaussian dot of widths $6$, $5$ and $1.5$~nm the envelope model below gives $\delta\approx45~\mu$eV without electron-hole correlation, which roughly doubles it.

The manifold considered is built from electron spin $\pm\frac12$ and heavy hole $\pm\frac32$ with s-like envelopes. It contains the bright states and two dark states, $M=\pm2$.

\section{What symmetry permits}

A rotation by $\phi$ about $z$ multiplies $|M\rangle$ by $e^{-iM\phi}$. If it is a symmetry of $H$, then
\begin{equation}
H_{MM'}=e^{i(M-M')\phi}H_{MM'},
\label{eq:rule}
\end{equation}
so $H_{MM'}$ vanishes unless the phase factor is one. The operation $S_4$ is a quarter turn combined with inversion. Inversion multiplies all four basis states by the same sign, which cancels in a matrix element, so $S_4$ enters with $\phi=\pi/2$.
\begin{itemize}
\item Bright pair, $M-M'=2$: the factor is $1$ for $C_2$, $-1$ for $S_4$ and $e^{4\pi i/3}$ for $C_3$. The coupling survives in $C_{2v}$ alone among the three groups.
\item Dark pair, $M-M'=4$: the factor is $1$ for $C_2$ and $S_4$, but $e^{2\pi i/3}$ for $C_3$. The dark pair may split in $D_{2d}$.
\item $M=+1$ with $M'=-2$: the factor is $1$ for $C_3$ and differs from one for $C_2$ and $S_4$. In $C_{3v}$ a dark state may therefore borrow bright character.
\end{itemize}
Time reversal exchanges $M$ and $-M$, so $H_{++}=H_{--}$, and a vanishing $H_{+-}$ does mean degeneracy. In $C_{3v}$ it also maps the mixed pair $(+1,-2)$ onto $(-1,+2)$; these two blocks have equal spectra, which leaves two doublets.

The relevant symmetry is that of the atoms as well as the outline. A round lens in a zincblende (001) layer has unequal top and bottom, which removes $S_4$ and leaves $C_{2v}$. Its splitting may be non-zero although its envelope is round. A round or triangular dot on a (111) surface can retain $C_{3v}$.

\section{Where the coupling comes from}

Let $|0\rangle$ be the dot without an exciton and $\rho_\sigma(\mathbf r)=\langle0|\hat\rho(\mathbf r)|\sigma\rangle$ the transition charge density of bright state $\sigma=\pm$. The Coulomb energy is half the double integral of $\hat\rho(\mathbf r)\hat\rho(\mathbf r')$. Exchange is the part in which one density operator annihilates the pair and the other recreates it. There are two such orderings, which cancel the half:
\begin{equation}
H_{\sigma\sigma'}=\iint\frac{\rho_\sigma^*(\mathbf r)\,\rho_{\sigma'}(\mathbf r')}{4\pi\varepsilon_0\varepsilon|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'.
\end{equation}
Conduction and valence Bloch functions are orthogonal, so the transition charge of one cell integrates to zero and its dipole is the leading moment. With exciton envelope $\psi(\mathbf r_e,\mathbf r_h)$, the dipole density is $\mathbf d_\sigma F(\mathbf r)$, where $F(\mathbf r)=\psi(\mathbf r,\mathbf r)$ is taken real. The heavy-hole orbitals $(X\pm iY)/\sqrt2$ give
\begin{equation}
\mathbf d_\pm=\frac{e x_{cv}}{\sqrt2}(1,\pm i),\qquad x_{cv}=\langle S|x|X\rangle .
\end{equation}
The coarse-grained charge is $\rho_\sigma=-\mathbf d_\sigma\!\cdot\!\nabla F$. Define the in-plane tensor
\begin{equation}
T_{ij}=\frac{e^2x_{cv}^2}{4\pi\varepsilon_0\varepsilon}\iint
\frac{\partial_iF(\mathbf r)\,\partial'_jF(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r' .
\label{eq:T}
\end{equation}
Contracting it with $\mathbf d_+^*\propto(1,-i)$ and $\mathbf d_-\propto(1,-i)$ gives
\begin{equation}
H_{+-}=\tfrac12\left(T_{xx}-T_{yy}-2iT_{xy}\right).
\label{eq:Hpm}
\end{equation}
The short-range remainder from within one cell is a tensor with the site symmetry. At a cubic site it is proportional to $\delta_{ij}$ and drops out of (\ref{eq:Hpm}). Strain or an interface can lower the site symmetry; the remainder may then contribute to the splitting, and its anisotropic part is left out here.

Since $1/(4\pi r)$ has Fourier transform $1/k^2$ and $\partial_i$ becomes $ik_i$,
\begin{equation}
T_{ij}=\frac{e^2x_{cv}^2}{\varepsilon_0\varepsilon}\int\!\frac{d^3k}{(2\pi)^3}\,|F(\mathbf k)|^2\,\frac{k_ik_j}{k^2}.
\label{eq:k}
\end{equation}
Thus $H_{+-}$ averages $(k_x-ik_y)^2/k^2$ over $|F|^2$, a quantity that turns through twice the angle of $\mathbf k$. Threefold or $S_4$ symmetry of $F$ makes the average vanish, as (\ref{eq:rule}) requires.

This was tested on envelopes made of Gaussian lobes $\exp(-r^2/w^2)$ with $w=3$~nm. One had three lobes in a triangle, 4~nm from the axis, with one lobe $10^\circ$ from $x$. The other had two lobes at $x=\pm4$~nm, raised by 1~nm, and two at $y=\pm4$~nm, lowered by 1~nm. The splitting vanished in both. Stretching the lobe positions along $x$ by a factor 1.2 gave splittings of 2.4\% and 12\% of the mean in-plane exchange energy. The first depends on how the triangle is turned, from 1.1\% with a lobe on the $x$ axis to 4.4\% with a lobe $30^\circ$ from it.

\section{Polarisation of the two lines}

Let the long axis make an angle $\theta$ with $x$, and let polarisation along it have the lower energy, as shown below for the Gaussian dot. Then $T_{xx}-T_{yy}=-\delta\cos2\theta$ and $T_{xy}=-\frac12\delta\sin2\theta$, so
\begin{equation}
H_{+-}=-\tfrac12\delta\,e^{-2i\theta}.
\end{equation}
The lower eigenstate is $(e^{-i\theta}|+1\rangle+e^{i\theta}|-1\rangle)/\sqrt2$. Its dipole is
\begin{equation}
\frac{ex_{cv}}{2}\left[e^{-i\theta}(1,i)+e^{i\theta}(1,-i)\right]=ex_{cv}(\cos\theta,\sin\theta),
\end{equation}
along the long axis; the upper state is polarised across it.

\section{A Gaussian dot}

Let electron and hole have the same density, proportional to $\exp(-\sum_i x_i^2/l_i^2)$, and neglect their correlation. Then $F$ equals this normalised density, and $|F(\mathbf k)|^2=\exp(-\frac12\sum_ik_i^2l_i^2)$. Insert $1/k^2=\frac12\int_0^\infty e^{-uk^2/2}du$ into (\ref{eq:k}). Each direction is then a Gaussian integral with $a_j=l_j^2+u$:
\begin{equation}
\int\frac{dk}{2\pi}e^{-a_jk^2/2}=\frac1{\sqrt{2\pi a_j}},\qquad
\int\frac{dk}{2\pi}k^2e^{-a_jk^2/2}=\frac1{a_j\sqrt{2\pi a_j}} .
\end{equation}
The off-diagonal elements vanish by parity, and the diagonal ones are
\begin{align}
E_i&=T_{ii}=KN_i,\qquad K=\frac{e^2x_{cv}^2}{\varepsilon_0\varepsilon(2\pi)^{3/2}l_xl_yl_z},\\
N_i&=\frac{l_xl_yl_z}{2}\int_0^\infty\frac{du}{(l_i^2+u)\prod_j(l_j^2+u)^{1/2}} .
\end{align}
The $N_i$ are the depolarisation factors of an ellipsoid with semi-axes $l_i$. Subtracting the integrands gives
\begin{equation}
E_y-E_x=\frac{K l_xl_yl_z}{2}\int_0^\infty\!\frac{(l_x^2-l_y^2)\,du}{(l_x^2+u)(l_y^2+u)\prod_j(l_j^2+u)^{1/2}},
\label{eq:diff}
\end{equation}
which is positive for $l_x>l_y$: polarisation along the long axis lies lower.

For a flat, nearly round dot, set $l_{x,y}=l(1\pm\eta/2)$ and $l_z\ll l$. To first order $l_x^2-l_y^2=2\eta l^2$, and the remaining integral is $\int_0^\infty u^{-1/2}(l^2+u)^{-3}du=3\pi/(8l^5)$. Hence
\begin{equation}
\delta\simeq\frac{e^2x_{cv}^2}{\varepsilon_0\varepsilon(2\pi)^{3/2}}\,\frac{3\pi}{8}\,\frac{\eta}{l^3}.
\label{eq:flat}
\end{equation}
The thickness has dropped out. In this model, at equal relative elongation, a laterally larger dot splits less. The steep $1/l^3$ law needs an uncorrelated pair: doubling $l_x$ and $l_y$ of the dot below lowers $\delta$ by a factor 6.6 without correlation but only 2.8 with it. In real dots size also changes strain, composition and valence mixing, so the rule does not carry over to measured splittings.

\subsection*{Numbers}

Take $l=(6,5,1.5)$~nm, transition energy $E=1.30$~eV, Kane energy $E_P=24$~eV and $\varepsilon=12$. The relation $p=m_0Ex_{cv}/\hbar$ between momentum and position matrix elements, with $E_P=2p^2/m_0$, gives $x_{cv}=\sqrt{\hbar^2E_P/2m_0}/E=0.736$~nm. Then $K=1151~\mu$eV, $N_x=0.1394$ and $N_y=0.1788$, so
\begin{equation}
E_x=160.5~\mu\mathrm{eV},\quad E_y=205.9~\mu\mathrm{eV},\quad \delta=45.4~\mu\mathrm{eV}.
\end{equation}
The quantum-beat period is $h/\delta=91$~ps. Direct summation of the real-space Coulomb energy (\ref{eq:T}) also gives $45.4~\mu$eV. A cubic lattice of point dipoles with 0.4~nm cells and no on-site term gives $45.5~\mu$eV, which supports dropping the isotropic on-site part.

With $l_x$ and $l_z$ fixed, $l_y=6.0$, 5.5, 5.0 and 4.5~nm give $\delta=0$, 19, 45 and $82~\mu$eV. The growth is faster than linear because narrowing the dot raises $\eta$ and lowers $l$ together. With $l=(l_x+l_y)/2$, the factor $\eta/l^3$ predicts ratios $1:2.39:4.32$ for the last three, against the computed $1:2.38:4.30$. The closeness is partly a compensation of higher orders in $\eta$ by the finite thickness; for $l_z\to0$ the exact ratios are $1:2.42:4.47$. The absolute value from (\ref{eq:flat}) at $l_y=5$~nm is $67~\mu$eV; the finite thickness lowers it, through the factor $(l_z^2+u)^{-1/2}<u^{-1/2}$ in (\ref{eq:diff}).

\section{Why trions do not split}

Consider two electrons in one orbital and a hole. Time reversal flips the electron spin $\boldsymbol\sigma$ and the hole pseudospin $\boldsymbol\tau$. An invariant interaction of one electron in that orbital with the hole therefore has the form $w_0+\sum_{ab}w_{ab}\sigma_a\tau_b$. The electrons form a singlet, in which the total spin has zero expectation value, so the projected interaction is the constant $2w_0$. First-order exchange vanishes. The same holds for two holes and an electron.

Degeneracy does not rest on first order. For an odd number of fermions the time-reversal operator obeys $\Theta^2=-1$. If $\Theta\Psi$ were $c\Psi$, antiunitarity would give $\Theta^2\Psi=|c|^2\Psi$, a contradiction. Hence $\Theta\Psi$ is a different state of equal energy, whatever the dot's shape. Recombination of the ground trion to the lowest single-carrier doublet thus has one energy. A magnetic field, including an effective field from polarised nuclei, breaks the premise.

Exchange does act in excited trions, where it separates different doublets. As a test, a random time-reversal-invariant electron-hole interaction of scale $100~\mu$eV was used in two orbitals 30~meV apart, without spatial symmetry or electron-electron repulsion. One electron and a hole gave four lowest levels with gaps of 141, 190 and $113~\mu$eV. With two electrons, every level was a doublet to within $10^{-10}~\mu$eV, and the four doublets with one electron in each orbital were 172, 217 and $217~\mu$eV apart.

\section{Real dots and what to do}

The parameters are rough values for self-assembled InGaAs dots in GaAs, where splittings from roughly ten to a hundred $\mu$eV have been measured. The model value lies in that range but does not predict a given dot. Two of the model's assumptions are examined here.

\paragraph{Correlation.} Coulomb attraction changes $F$. Configuration interaction with in-plane masses $0.06$ and $0.15\,m_0$ and frozen $z$ motion raises $\delta$ from 45 to 64, 73 and $77~\mu$eV as oscillator shells up to 2, 4 and 6 are admitted. The last value is not converged: the shell expansion approaches its limit slowly, and the converged value in this model is about $90~\mu$eV, twice the uncorrelated one.

\paragraph{Light holes.} Let the valence state acquire an amplitude $\beta$ of $|\frac32,-\frac12\rangle$. The part that acts in the bright states, $(X-iY)/\sqrt6$, is $1/\sqrt3$ as strong as the heavy-hole part and has opposite circularity; the remaining $Z$ part has the other spin and, in $C_{2v}$, gives one of the two dark eigenstates a weak dipole along $z$. The $x$ and $y$ dipoles are therefore scaled by $1\pm b$, with $b=\beta/\sqrt3$. Let $E_{sr}$ be the isotropic short-range exchange left over beyond $T_{ij}$. The energies $KN_i$ already contain a contact part $K/3=384~\mu$eV, which a dipole lattice without on-site term lacks, so $E_{sr}$ is not the whole on-site energy. It scales in the same way, so
\begin{equation}
E_y-E_x=\frac{(KN_y+E_{sr})(1-b)^2-(KN_x+E_{sr})(1+b)^2}{1+\beta^2}.
\end{equation}
For assumed values $E_{sr}=100~\mu$eV and $\beta=\pm0.05$, this gives 13 and $78~\mu$eV. A small admixture matters because it multiplies the whole exchange energy, not its anisotropy. In this uncorrelated model the splitting cancels at $\beta\approx0.07$.

Strain can change $\beta$ and an electric field can reshape the envelopes, so either may tune the splitting towards zero. Displacement alone does not help: in a harmonic dot without correlation and at fixed $\beta$, a uniform field only displaces electron and hole. $F$ then shrinks without changing shape. Apart from the small Stark shift of the transition energy, $\delta$ and the radiative rate fall by the same factor, and their ratio does not improve. In $C_{2v}$ the mirrors make $H_{+-}$ real in their own axes, so one control that preserves both mirrors suffices if its range carries $H_{+-}$ through zero. If only one mirror survives, bright and dark states may mix, and the crossing can be displaced from $H_{+-}=0$. If the dot has neither a vertical mirror nor a twofold axis in the plane, an allowed $H_{+-}$ is in general complex, and two independent controls are then needed.

How small $\delta$ must be depends on the use. In the biexciton cascade, the two polarisation paths acquire a relative phase $\delta t/\hbar$ while the exciton lives. Averaging over decay with lifetime $\tau$ gives
\begin{equation}
\left|\int_0^\infty\frac{dt}{\tau}e^{-t/\tau+i\delta t/\hbar}\right|=\frac1{\sqrt{1+(\delta\tau/\hbar)^2}} .
\end{equation}
For the uncorrelated envelope, the golden-rule dipole rate, with refractive index $\sqrt\varepsilon$ and no local-field correction, gives $\tau=0.64$~ns and $\hbar/\tau=1.03~\mu$eV. The example dot retains a coherence of 0.02; reaching at least 0.9 requires $\delta$ below about $0.5~\mu$eV, if other dephasing is absent and photons are not selected by arrival time. Correlation multiplies the rate by $|\int F\,d^3r|^2$, which is one without correlation and larger with it in this dot; here it is 1.9, which shortens $\tau$ to 0.33~ns and relaxes this limit to about $1~\mu$eV. Since $\delta$ doubles as well, the coherence of the example dot stays at 0.02.

Cooling to 4~K does not select the lower line: $k_BT=345~\mu$eV is far above $\delta$. Retardation is neglected throughout; the optical phase across $l_x$ is 0.14~rad.

\section*{Values computed for the example and the checks}
\begin{verbatim}
SYMMETRY, largest value in 20 random draws (arb. units)
C2v: bright split 3.305, dark split 3.081, +1/-2 coupling 0.000
D2d: bright split 0.000, dark split 3.228, +1/-2 coupling 0.000
C3v: bright split 0.000, dark split 0.000, +1/-2 coupling 1.063
NO SPATIAL SYMMETRY, random exchange of scale 100 ueV, orbital gap 30 meV
exciton level gaps (ueV): [141.2 190.  113.2]
trion: largest gap inside a doublet 4.3e-11 ueV
hot-trion gaps between doublets (ueV): [172.  217.3 216.5]
WORKED DOT
lx, ly, lz = 6.0, 5.0, 1.5 nm
transition energy 1.30 eV, Kane energy 24 eV, eps 12
dipole length x_cv = 0.7356 nm
N_x, N_y, N_z = 0.1394, 0.1788, 0.6818
K = 1151.2 ueV
E_x = 160.49 ueV, E_y = 205.88 ueV
splitting delta = 45.39 ueV; beat period 91.1 ps
delta from real-space charges = 45.39 ueV
delta from lattice of dipoles = 45.48 ueV (cell 0.4 nm)
dot turned by 20 deg: lower state polarised at 20.00 deg
ly = 6.0 nm: delta = 0.00 ueV
ly = 5.5 nm: delta = 19.10 ueV
ly = 5.0 nm: delta = 45.39 ueV
ly = 4.5 nm: delta = 82.20 ueV
LOBED ENVELOPES, splitting / mean in-plane exchange (%)
C3v 0.0000, stretched by 1.2: 2.37
D2d 0.0000, stretched by 1.2: 12.38
NEGLECTED EFFECTS
in-plane masses: electron 0.06, hole 0.15 m0
correlation, shells up to 0: energy -23.45 meV, delta 45.39 ueV
correlation, shells up to 2: energy -25.33 meV, delta 64.38 ueV
correlation, shells up to 4: energy -25.93 meV, delta 72.70 ueV
correlation, shells up to 6: energy -26.16 meV, delta 76.95 ueV
light-hole amplitude 0.05, short-range exchange 100 ueV:
  delta = E_y - E_x = 12.70 (plus), 77.94 (minus) ueV
radiative lifetime 0.640 ns, linewidth 1.03 ueV
thermal energy at 4 K = 345 ueV
optical phase across lx = 0.137 rad
\end{verbatim}
